# How much arsenic does gallium hold? Limits and scaling of the Vieland liquidus

Dear colleague,

The amount of arsenic that a gallium melt holds between 900 and 1200 K follows from one equilibrium condition. Below I derive it, reduce it to two dimensionless groups, and work out its limits and crossovers.

## Premises and the liquidus

Let A be Ga, B be As, and $x$ the atomic fraction of B in the liquid. The solid is a line compound AB. The liquid is regular: per mole of atoms, its Gibbs energy of mixing is

$$g = RT[x\ln x+(1-x)\ln(1-x)]+Wx(1-x).$$

The pressure is fixed. The entropy of fusion $\Delta S$, per mole of AB formula units, is constant, and AB melts at $T_F$. I take $W$ constant until I say otherwise.

The chemical potentials relative to the pure liquids are $g-xg'$ for A and $g+(1-x)g'$ for B, so

$$\mu_A=RT\ln(1-x)+Wx^2,\qquad \mu_B=RT\ln x+W(1-x)^2 .$$

At equilibrium $\mu_A+\mu_B$ equals the Gibbs energy of solid AB on the same reference. The liquid with $x=1/2$ lies above that solid by $\Delta S(T_F-T)$ per formula unit. Subtracting the value of $\mu_A+\mu_B$ at $x=1/2$ gives the Vieland liquidus:

$$RT\ln[4x(1-x)]+2W\left(\tfrac12-x\right)^2=-\Delta S\,(T_F-T).$$

It is unchanged by $x\to1-x$. Your gallium-rich melt is the branch $x<1/2$.

## Dimensional analysis

The quantities $T$, $T_F$, $\Delta S$, $W$ and $R$ enter through two groups:

$$y=\frac{\Delta S(T_F-T)}{RT},\qquad w=\frac{W}{RT}.$$

With $z=(1-2x)^2$, so that $4x(1-x)=1-z$, the liquidus becomes

$$\ln(1-z)+\frac{w}{2}z=-y .$$

For $w<2$ the left side falls steadily from 0 to $-\infty$ as $z$ runs from 0 to 1. Each $y\ge0$ therefore has one solution $z$. The same condition keeps the liquid stable against unmixing, because $g''=RT/[x(1-x)]-2W\ge4RT-2W$. I assume $w<2$ from here on.

For $w\neq0$ the solution is closed, with $\mathcal W$ the principal branch of the Lambert function:

$$1-z=-\frac{2}{w}\,\mathcal W\!\left(-\frac w2e^{-y-w/2}\right),\qquad x=\frac{1-\sqrt z}{2}.$$

## Small undercooling below the melting point

For small $y$, expanding the logarithm gives $(1-w/2)z+z^2/2=y$ to second order, hence

$$x=\frac12-\frac12\sqrt{\frac{y}{1-w/2}}\left[1-\frac{y}{4(1-w/2)^2}+\dots\right].$$

For the shape in temperature, put $u=x-1/2$, $s=\Delta S/R$ and $\omega=W/(RT_F)$. Solving the liquidus for $T$ gives

$$T=\frac{\Delta S\,T_F+2Wu^2}{\Delta S-R\ln(1-4u^2)},$$

$$T_F-T=T_F\frac{4-2\omega}{s}\,u^2\left[1+4\left(\frac1{2-\omega}-\frac1s\right)u^2+\dots\right].$$

The top is a parabola for $\omega<2$. As $\omega\to2$ its curvature vanishes and $T_F-T\to8T_Fu^4/s$. Close to that limit, the quadratic and quartic terms are equal at $u^2\approx(2-\omega)/4$.

## Dilute arsenic

For small $x$, write the liquidus as

$$\ln x=\ln x_0-\ln(1-x)+2wx(1-x),\qquad x_0=\tfrac14e^{-y-w/2}.$$

The leading solubility is $x_0$. To first order the remaining terms add $(1+2w)x$ to $\ln x$, so

$$x=x_0\,[1+(1+2w)x_0+\dots].$$

This requires both $x_0$ and $|1+2w|x_0$ to be small. The correction changes sign at $W=-RT/2$: for more negative $W$ it lowers the solubility below $x_0$.

Written out in temperature, the leading term is an Arrhenius law:

$$\ln x_0=\frac{\Delta S}{R}-\ln4-\frac{H_0}{RT},\qquad H_0=\Delta S\,T_F+\frac W2 .$$

## Each parameter, small and large

**Melting point.** As $T_F$ approaches $T$ from above, $y\to0$ and the square-root law holds. For $T_F$ far above $T$ the melt is dilute, and $\partial\ln x_0/\partial T_F=-\Delta S/(RT)$.

**Entropy of fusion.** At fixed $T<T_F$, a small $\Delta S$ makes $y$ small and pushes the liquidus towards $x=1/2$. A large $\Delta S$ makes the melt dilute, with $\partial\ln x_0/\partial\Delta S=-(T_F-T)/(RT)$.

**Temperature.** Towards $T_F$ the parabola applies. Towards low $T$, with $H_0>0$ and $w<2$ maintained, $x_0$ vanishes exponentially.

**Weak interaction.** For small $|w|$, iterating the liquidus once gives

$$4x(1-x)=e^{-y}\left[1-\frac w2\left(1-e^{-y}\right)+\dots\right].$$

In the dilute regime the interaction multiplies $x_0$ by $e^{-w/2}$. This is a factor $e$, up or down, when $|W|=2RT$.

**Strong attraction.** For $w\to-\infty$ at fixed $y$, the liquidus closes in on $x=1/2$:

$$z=\frac{2y}{|w|}\left[1-\frac{2}{|w|}+\dots\right].$$

The dilute formula has then lost its premise. It reaches $x_0=1/4$ when $|W|=2\Delta S(T_F-T)$.

## Where the parabola hands over to the Arrhenius law

I place the crossover, by convention, at $z=1/2$, halfway between the top ($z=0$) and the dilute end ($z=1$). There

$$T_F-T_*=\frac{RT_F\ln2-W/4}{\Delta S+R\ln2}.$$

For $s\gg1$ at fixed $\omega$ this undercooling scales as $T_F(\ln2-\omega/4)/s$. A larger entropy of fusion therefore narrows the parabolic region.

## From undercooling to supersaturation

Saturate a melt at $T_L$, so that its composition is $x_L$, and cool it by $\Delta T$ without growth. Define the supersaturation as $\sigma=x_L/x_e(T_L-\Delta T)-1$, where $x_e$ is the liquidus composition. Differentiating the liquidus gives $\sigma\approx\kappa\Delta T$, with

$$\kappa=\frac{d\ln x}{dT}=\frac{H(x)}{RT^2}\,\frac{1-x}{(1-2x)[1-2wx(1-x)]},\qquad H(x)=\Delta S\,T_F+2W\left(\tfrac12-x\right)^2,$$

evaluated at $T_L$. In the dilute limit $\kappa\to H_0/(RT_L^2)$, and the Arrhenius law supplies the next term:

$$\sigma=\frac{H_0\Delta T}{RT_L^2}\left[1+\Delta T\left(\frac1{T_L}+\frac{H_0}{2RT_L^2}\right)+\dots\right].$$

The linear regime ends around $\Delta T\sim RT_L^2/H_0$, where the leading term reaches one.

The driving force is simpler. At fixed $x_L$, the excess of $\mu_A+\mu_B$ over the solid is linear in $T$ and vanishes at $T_L$. Per mole of AB it is therefore

$$\mathcal A=H(x_L)\,\frac{\Delta T}{T_L},$$

with no higher terms in $\Delta T$.

If growth then restores equilibrium, $n$ moles of AB leave each mole of liquid atoms. Arsenic balance, $x_L-n=x_e(1-2n)$, gives $n=(x_L-x_e)/(1-2x_e)$.

## Numbers for your window

I use a model Ga–As system with assumed parameters: $T_F$ = 1500 K, $\Delta S$ = 70 J/(mol K) and $W$ = −15 kJ/mol. All results below belong to this model. "Corrected" means $x_0[1+(1+2w)x_0]$, and the last column is $1/(100\kappa)$, the undercooling for one percent supersaturation in the linear regime.

| $T$ (K) | $y$ | $w$ | $x_0$ | corrected | full $x$ | $\Delta T$ for 1% (K) |
|---|---|---|---|---|---|---|
| 900 | 5.61 | −2.00 | 0.00249 | 0.00247 | 0.00247 | 0.695 |
| 1000 | 4.21 | −1.80 | 0.00915 | 0.00893 | 0.00894 | 0.870 |
| 1100 | 3.06 | −1.64 | 0.0266 | 0.0250 | 0.0252 | 1.08 |
| 1200 | 2.10 | −1.50 | 0.0646 | 0.0562 | 0.0582 | 1.32 |

The crossovers fall as follows:

- **Parabola to dilute:** $T_*$ = 1340 K, above your whole window.
- **First dilute correction:** its magnitude reaches one tenth at 1160 K, inside the window.
- **Interaction factor $e$:** $|W|/(2R)$ = 902 K, also inside the window. Above this temperature the attraction raises $x_0$ by less than a factor $e$.

The Arrhenius energy is $H_0$ = 97.5 kJ/mol. The local slope $RT^2\kappa$ of the full liquidus is 96.9 kJ/mol at 900 K and 90.7 kJ/mol at 1200 K. A straight line through a plot of $\ln x$ against $1/T$ over the window thus returns less than $H_0$: its two end points give 94.6 kJ/mol.

Now saturate at 1000 K and cool by 5 K. The linear rule predicts $\sigma$ = 0.0575, and the full liquidus gives 0.0595. The driving force is 489 J/mol, and restoring equilibrium deposits 5.11 × 10⁻⁴ mol of AB per mole of liquid atoms. The linear regime at this temperature ends around 85.3 K of undercooling.

Near the top of the liquidus, a composition shift of one tenth from $x=1/2$ lowers the liquidus by 11.5 K. The parabola alone gives 11.4 K.

## What your data can separate

Let $W=a-bT$ instead of a constant. The liquidus keeps its form with $W$ taken at $T$, but the dilute law becomes

$$\ln x_0=\frac{\Delta S+b/2}{R}-\ln4-\frac{\Delta S\,T_F+a/2}{RT}.$$

A dilute Arrhenius plot therefore yields two combinations, $I=\Delta S+b/2$ and $J=\Delta S\,T_F+a/2$, for three unknowns. With $T_F$ known, they fix the interaction at the melting point:

$$W(T_F)=2(J-IT_F).$$

The curvature at the top supplies the missing equation. If $T_F-T=Cu^2$ to leading order, then $\Delta S=[4RT_F-2W(T_F)]/C$, after which $I$ and $J$ give $b$ and $a$. Within these premises, dilute solubilities together with a few liquidus points near $x=1/2$ determine all three parameters.